# Why revisited sites put logarithms into two-dimensional nucleation: a numerical check

```python
"""
Result under test: a square-lattice walker revisits old sites, so that each
distinct site costs G visits, with G growing logarithmically with lifetime.
For irreversible nucleation of point islands this gives
    N^3 = 3 * theta * (F/h) * G,   G = visits per distinct site at q = N/G.
Symbols: N islands per site, theta coverage (ML), F flux (ML/s), h total hop
rate (1/s), q probability per step that a walk ends, z = 1 - q,
S_n mean number of distinct sites after n hops, start included.
Lengths are in lattice sites unless a unit is given.
"""
import itertools
import random
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.special import agm, k0, k1, polygamma, psi

PI = np.pi


def visits_per_site(q, delta=0.0):
    """G for axis probabilities (1+delta)/2 and (1-delta)/2."""
    z = 1.0 - q
    return 1.0 / agm(np.sqrt(q * (2.0 - q)), np.sqrt(1.0 - (z * delta) ** 2))


# ---- exact mean number of distinct sites from the renewal equation ----
half = 50000
returns = np.ones(half + 1)
m = np.arange(1, half + 1)
returns[1:] = np.cumprod(((2 * m - 1) / (2 * m)) ** 2)
reversed_returns = returns[::-1].copy()
new_site = np.ones(half + 1)
for j in range(1, half + 1):
    new_site[j] = 1.0 - np.dot(new_site[:j], reversed_returns[half - j:half])
distinct = np.cumsum(np.repeat(new_site, 2))


def distinct_asymptotic(n):
    lam = np.log(8.0 * n)
    c1 = psi(2)
    c2 = psi(2) ** 2 - polygamma(1, 2)
    return PI * n / lam * (1 + c1 / lam + c2 / lam ** 2)


# all walks of six hops, counted one by one
moves = (1, -1, 100, -100)
counts = [len(set(itertools.accumulate(w, initial=0)))
          for w in itertools.product(moves, repeat=6)]
assert abs(np.mean(counts) - distinct[6]) < 1e-10
assert abs(distinct_asymptotic(100000) / distinct[100000] - 1) < 1e-3

# ---- counted long walks, also used for random static traps ----
rng = np.random.default_rng(7)
hops, walkers = 10000, 1500
step_code = np.array([1, -1, 40000, -40000])
trap_densities = (0.02, 0.004)
trap_visits = np.zeros(2)
counted = 0.0
for _ in range(walkers):
    path = np.zeros(hops + 1, dtype=np.int64)
    path[1:] = np.cumsum(step_code[rng.integers(0, 4, hops)])
    first = np.unique(path, return_index=True)[1]
    flag = np.zeros(hops + 1)
    flag[first] = 1.0
    seen = np.cumsum(flag)
    counted += seen[-1] / walkers
    for i, c in enumerate(trap_densities):
        trap_visits[i] += np.exp(np.log1p(-c) * seen).sum() / walkers
assert abs(counted / distinct[hops] - 1) < 0.015


def medium_visits(density):
    """Visits before capture, from the condition q = density/G."""
    q = density / 2
    for _ in range(60):
        q = density / visits_per_site(q)
    return 1.0 / q


trap_theory = [medium_visits(c) for c in trap_densities]
# tolerance: the effective medium omits fluctuations of the visited area,
# whose relative variance is of order 1/ln^2
for found, expected in zip(trap_visits, trap_theory):
    assert abs(found / expected - 1) < 0.08

# ---- G from its momentum-space definition, isotropic and anisotropic ----
wave = 2 * PI * np.arange(400) / 400
for delta in (0.0, 9 / 11):
    px, py = (1 + delta) / 2, (1 - delta) / 2
    structure = px * np.cos(wave)[:, None] + py * np.cos(wave)[None, :]
    direct = np.mean(1.0 / (1.0 - 0.99 * structure))
    assert abs(direct / visits_per_site(0.01, delta) - 1) < 1e-8
assert abs(np.log(8 / 1e-3) / PI / visits_per_site(1e-3) - 1) < 1e-3

# ---- capture area of one sink, by iteration of hitting probabilities ----
q_test, side = 0.02, 101
g_test = visits_per_site(q_test)


def capture_area(targets, excluded):
    hit = np.zeros((side, side))
    for _ in range(2500):
        hit = (1 - q_test) / 4 * (np.roll(hit, 1, 0) + np.roll(hit, -1, 0)
                                  + np.roll(hit, 1, 1) + np.roll(hit, -1, 1))
        for t in targets:
            hit[t] = 1.0
    return hit.sum() - sum(hit[e] for e in excluded)


area_site = capture_area([(0, 0)], [])
area_contact = capture_area([(0, 1), (1, 0), (0, -1), (-1, 0)], [(0, 0)])
assert abs(area_site * q_test * g_test - 1) < 1e-4
contact_formula = (1 - q_test) * (1 / q_test - g_test) / (g_test - 1)
assert abs(area_contact / contact_formula - 1) < 1e-4

# continuum radius that stands for attachment on contact with one atom
contact_radius = np.sqrt(np.exp(PI - 2 * np.euler_gamma) / 8)


def disc_visits(radius, q):
    x = 2 * radius * np.sqrt(q)
    return 2 / PI * k0(x) / (x * k1(x))


assert abs(disc_visits(contact_radius, 1e-5)
           / (visits_per_site(1e-5) - 1) - 1) < 0.01


# ---- rate equations with self-consistent capture ----
def rate_equation_density(ratio, coverage, model):
    def slope(theta, y):
        adatoms, islands = max(y[0], 0.0), max(y[1], 0.0)
        q = (adatoms + islands) / 2
        for _ in range(30):
            q = min(max(q, 1e-12), 0.5)
            g = visits_per_site(q)
            if model == "fresh":
                pair = sink = 1.0
            elif model == "point":
                pair = sink = g
            else:
                pair = g - 1
                size = (theta - adatoms) / max(islands, 1e-15)
                size = min(max(size, 2.0), 1000.0)
                radius = np.sqrt(size / PI) + contact_radius - PI ** -0.5
                sink = disc_visits(radius, q)
            q = 2 * adatoms / pair + islands / sink
        q = min(q, 0.5)
        rate = ratio / (1 - q)
        return [1 - rate * adatoms * q, rate * adatoms ** 2 / pair]
    run = solve_ivp(slope, (1e-7, coverage), [1e-7, 0.0], method="LSODA",
                    rtol=1e-7, atol=1e-12)
    assert run.success
    return run.y[1, -1]


def closed_density(ratio, coverage, delta=0.0):
    g = 2.0
    for _ in range(100):
        density = (3 * coverage * g / ratio) ** (1 / 3)
        g = visits_per_site(density / g, delta)
    return density, g


# ---- lattice growth simulation with point islands ----
def grow(ratio, coverage, anywhere, seed, width=256):
    """Deposit and hop atoms; 'anywhere' replaces hops by random jumps."""
    rand = random.Random(seed).random
    sites = width * width
    mask = sites - 1
    steps = (1, -1, width, -width)
    state = [0] * sites          # 0 empty, -1 island, else adatom index + 1
    atoms = []
    landed = islands = 0
    target = int(coverage * sites)
    scale = 4.0 / ratio
    while landed < target:
        pick = rand() * (sites + ratio * len(atoms))
        if pick < sites:
            landed += 1
            new, mover = int(pick), -1
        else:
            code = int((pick - sites) * scale)
            mover = code >> 2
            old = atoms[mover]
            state[old] = 0
            if anywhere:
                new = int(rand() * sites)
            else:
                new = (old + steps[code & 3]) & mask
        found = state[new]
        if found == 0:
            if mover < 0:
                atoms.append(new)
                state[new] = len(atoms)
            else:
                atoms[mover] = new
                state[new] = mover + 1
            continue
        leaving = [mover] if mover >= 0 else []
        if found > 0:
            leaving.append(found - 1)
            state[new] = -1
            islands += 1
        for i in sorted(leaving, reverse=True):
            last = atoms.pop()
            if i < len(atoms):
                atoms[i] = last
                state[last] = i + 1
    return islands / sites


# ---- worked example: round parameters ----
barrier_eV, attempt, temperature = 0.45, 1e12, 300.0
flux, coverage, spacing_nm, bond_eV = 0.01, 0.05, 0.29, 0.6
kT = constants.k * temperature / constants.e
hop_rate = 4 * attempt * np.exp(-barrier_eV / kT)
ratio = hop_rate / flux
n_closed, g_closed = closed_density(ratio, coverage)
n_fresh_closed = (3 * coverage / ratio) ** (1 / 3)
n_point = rate_equation_density(ratio, coverage, "point")
n_fresh = rate_equation_density(ratio, coverage, "fresh")
n_extended = rate_equation_density(ratio, coverage, "extended")
n_aniso, g_aniso = closed_density(ratio, coverage, 9 / 11)
sim_walk = grow(ratio, coverage, False, 11)
sim_jump = grow(ratio, coverage, True, 12)
low_ratio = 1e4
sim_low = grow(low_ratio, coverage, False, 13)
fresh_low = rate_equation_density(low_ratio, coverage, "fresh")
point_low = rate_equation_density(low_ratio, coverage, "point")

exponent = 1 / (3 + 1 / (PI * g_closed - 1))
shift = 1.05
slope_found = -np.log(closed_density(ratio * shift, coverage)[0]
                      / closed_density(ratio / shift, coverage)[0]) \
    / (2 * np.log(shift))
dimer_life = 1 / (6 * attempt * np.exp(-(barrier_eV + bond_eV) / kT))
growth_time = coverage / flux
per_cm2 = 1 / (spacing_nm * 1e-7) ** 2

print("DISTINCT SITES: n, exact S_n, pi n/ln n, corrected formula")
for n in (100, 10000, 100000):
    print(f"  {n:6d} {distinct[n]:10.2f} {PI*n/np.log(n):10.2f}"
          f" {distinct_asymptotic(n):10.2f}")
print(f"counted walks, mean S at n=10000: {counted:.1f}")
print("RANDOM TRAPS: density, counted visits, theory G/N, no revisits 1/N")
for c, found, expected in zip(trap_densities, trap_visits, trap_theory):
    print(f"  {c:.3f} {found:8.1f} {expected:8.1f} {1/c:8.1f}")
print(f"ONE SINK, q = {q_test}: G = {g_test:.4f}")
print(f"capture area, same site: {area_site:.3f} sites")
print(f"capture area, on contact: {area_contact:.3f} sites")
print("EXAMPLE INPUTS")
print(f"barrier {barrier_eV} eV, attempt rate {attempt:.0e} 1/s")
print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"flux {flux} ML/s, coverage {coverage} ML, site {spacing_nm} nm")
print("EXAMPLE RESULTS")
print(f"total hop rate h = {hop_rate:.3e} 1/s")
print(f"h/F = {ratio:.3e}")
print(f"visits per distinct site G = {g_closed:.3f}")
print(f"distinct sites before capture 1/N = {1/n_closed:.1f}")
print(f"visits before capture G/N = {g_closed/n_closed:.1f}")
print(f"N closed formula = {n_closed:.5f} per site")
print(f"N closed formula, no revisits = {n_fresh_closed:.5f} per site")
print(f"ratio of the two = {n_closed/n_fresh_closed:.3f}")
print(f"N closed formula = {n_closed*per_cm2:.3e} 1/cm2")
print(f"island spacing N^-1/2 = {spacing_nm/np.sqrt(n_closed):.2f} nm")
print(f"N rate equations, revisits = {n_point:.5f} per site")
print(f"N rate equations, no revisits = {n_fresh:.5f} per site")
print(f"N simulation, neighbour hops = {sim_walk:.5f} per site")
print(f"N simulation, random jumps = {sim_jump:.5f} per site")
print(f"closed-formula exponent: derived {exponent:.4f}, found {slope_found:.4f}")
print("TREND: h/F, simulated N over no-revisit N, rate-equation value")
print(f"  {low_ratio:.1e} {sim_low/fresh_low:.3f} {point_low/fresh_low:.3f}")
print(f"  {ratio:.1e} {sim_walk/n_fresh:.3f} {n_point/n_fresh:.3f}")
print("NEGLECTED EFFECTS")
print(f"N, contact and growing islands = {n_extended:.5f} per site")
print(f"mean island size (point model) = {coverage/n_point:.1f} atoms")
print(f"dimer life, {bond_eV} eV bond = {dimer_life:.2e} s")
print(f"deposition time = {growth_time:.1f} s")
print(f"10:1 hopping anisotropy: G = {g_aniso:.3f}, N = {n_aniso:.5f}")

# late-time formula omits adatoms lost to other adatoms during deposition
assert abs(n_closed / n_point - 1) < 0.12
# simulation noise is a few percent; mean field omits island correlations
assert abs(sim_walk / n_point - 1) < 0.15
assert abs(sim_jump / n_fresh - 1) < 0.12
assert sim_walk > 1.05 * sim_jump
assert sim_walk / n_fresh > sim_low / fresh_low
assert abs(exponent - slope_found) < 0.002
assert dimer_life > 100 * growth_time
print("success")
```

Output:

```
DISTINCT SITES: n, exact S_n, pi n/ln n, corrected formula
     100      49.50      68.22      49.48
   10000    2874.57    3410.94    2876.72
  100000   23762.80   27287.53   23773.51
counted walks, mean S at n=10000: 2870.6
RANDOM TRAPS: density, counted visits, theory G/N, no revisits 1/N
  0.020    111.5    108.0     50.0
  0.004    703.9    685.6    250.0
ONE SINK, q = 0.02: G = 1.9232
capture area, same site: 25.998 sites
capture area, on contact: 51.034 sites
EXAMPLE INPUTS
barrier 0.45 eV, attempt rate 1e+12 1/s
temperature 300 K, kT = 0.02585 eV
flux 0.01 ML/s, coverage 0.05 ML, site 0.29 nm
EXAMPLE RESULTS
total hop rate h = 1.103e+05 1/s
h/F = 1.103e+07
visits per distinct site G = 2.804
distinct sites before capture 1/N = 297.1
visits before capture G/N = 833.0
N closed formula = 0.00337 per site
N closed formula, no revisits = 0.00239 per site
ratio of the two = 1.410
N closed formula = 4.003e+12 1/cm2
island spacing N^-1/2 = 5.00 nm
N rate equations, revisits = 0.00314 per site
N rate equations, no revisits = 0.00225 per site
N simulation, neighbour hops = 0.00284 per site
N simulation, random jumps = 0.00233 per site
closed-formula exponent: derived 0.3197, found 0.3197
TREND: h/F, simulated N over no-revisit N, rate-equation value
  1.0e+04 1.079 1.074
  1.1e+07 1.261 1.394
NEGLECTED EFFECTS
N, contact and growing islands = 0.00214 per site
mean island size (point model) = 15.9 atoms
dimer life, 0.6 eV bond = 7.26e+04 s
deposition time = 5.0 s
10:1 hopping anisotropy: G = 4.429, N = 0.00392
success
```
